# When a Peltier cooler lowers the temperature of a chip

**The argument under comment.** A chip dissipates 40 W and sits on a heat sink of 1.0 K/W in air at 300 K. The author inserts a Peltier module between chip and sink, drives it at 3.89 A, and calculates that the Peltier effect absorbs about 68 W at the cold junction. Since 68 W exceeds 40 W, the author concludes that the chip must become colder than it was without the module. A weak heat sink, the author adds, can reduce this gain but cannot reverse it.

The figure of 68 W is correct for the module described below. The conclusion does not follow, for two reasons. The Peltier term is a gross flow, from which Joule heat and conducted heat must be subtracted. In addition, the module's electrical power enters the same sink and raises the temperature against which the module pumps. The question is whether the chip is colder than the same chip attached directly to the same sink, and answering it requires both junction temperatures.

**Heat balances of the module**

I assume steady one-dimensional heat flow, a load \(Q\) that is fixed and spread uniformly over the module, constant leg properties and a linear sink. The current \(I\ge 0\) pumps heat away from the chip. The module has \(N\) legs, n-type and p-type alternately. The current reverses from one type to the other, and so does the sign of the Seebeck coefficient, so every leg pumps heat the same way. Each leg has Seebeck magnitude \(\alpha\), resistivity \(\rho\), thermal conductivity \(\kappa\), area \(A\) and length \(L\).

With \(x\) measured from the cold end, the leg temperature obeys \(\kappa A\,T''+I^2\rho/A=0\). For end temperatures \(T_c\) and \(T_h\) the solution is
\[
T(x)=T_c+(T_h-T_c)\frac{x}{L}+\frac{I^2\rho}{2\kappa A^2}\,x(L-x).
\]
The conducted flow towards the hot end, \(-\kappa A T'\), is therefore
\[
-\frac{\kappa A}{L}(T_h-T_c)\mp\frac{I^2\rho L}{2A},
\]
with the upper sign at the cold end and the lower sign at the hot end. Half the Joule heat leaves through each end. An electrical contact of specific resistance \(\rho_c\) at each end releases \(I^2\rho_c/A\) there, which preserves the equal split.

At the cold junction, the chip heat plus the contact heat equals the Peltier flow \(\alpha I T_c\) plus the conducted flow. Summing over the legs, with
\[
S=N\alpha,\qquad R=\frac{N(\rho L+2\rho_c)}{A},\qquad K=\frac{N\kappa A}{L},\qquad g=SI,
\]
gives
\[
Q=gT_c-\tfrac12 I^2R-K(T_h-T_c). \tag{1}
\]
The same balance at the hot junction gives the heat passed to the sink, \(Q_h=gT_h+\tfrac12I^2R-K(T_h-T_c)\). The difference \(Q_h-Q\) is the electrical power:
\[
P=g(T_h-T_c)+I^2R. \tag{2}
\]

Let \(R_s\) be the sink resistance, and let \(r_c\) and \(r_h\) be the thermal contact resistances on the chip side and sink side of the module. With \(R_h=R_s+r_h\) and ambient temperature \(T_a\),
\[
T_h=T_a+R_h(Q+P)=T_*+R_hP,\qquad T_*=T_a+R_hQ. \tag{3}
\]
Here \(T_*\) is the hot-junction temperature if the sink had to carry the chip heat alone.

**The chip temperature**

Write \(v=T_c-T_*\) and \(u=T_h-T_*=R_hP\). Equation (2) gives \(u=R_h[g(u-v)+I^2R]\). Collecting \(u\), with \(b=1-gR_h\),
\[
bu=R_h(I^2R-gv). \tag{4}
\]
Equation (1) becomes \(Q-gT_*+\tfrac12I^2R=(g+K)v-Ku\). Multiplying by \(b\) and inserting (4),
\[
b\left(Q-gT_*+\tfrac12I^2R\right)=\left[bg+K(b+gR_h)\right]v-KR_hI^2R .
\]
Since \(b+gR_h=1\), the bracket is \(d=K+gb\), and
\[
v=\frac{b\left(Q-gT_*+\tfrac12I^2R\right)+KR_hI^2R}{d}. \tag{5}
\]

The chip is at \(T_c+Qr_c\). Attached directly through a contact \(r_i\), it would be at \(T_a+Q(R_s+r_i)\). The module therefore changes the chip temperature by
\[
\Delta T=v+Q\delta,\qquad \delta=r_c+r_h-r_i. \tag{6}
\]
I take \(\delta\ge0\), because the module normally adds an interface.

A steady solution must also be stable. Give the two junctions heat capacities \(C_c\) and \(C_h\), with the legs following quasi-steadily. Small deviations then evolve with a matrix of determinant
\[
\frac{(g+K)(K+b/R_h)-K^2}{C_cC_h}=\frac{d}{R_hC_cC_h}
\]
and trace \(-(g+K)/C_c-(K+b/R_h)/C_h\). If \(d>0\), the first expression requires \(K+b/R_h>0\), so the trace is negative and the state is stable. If \(d<0\), the determinant is negative and one deviation grows: this is thermal runaway. From here on \(d>0\).

**What the pumped heat must exceed**

Suppose \(b>0\). Then (5) shows that \(v<0\) when, and only when,
\[
gT_*>Q+\tfrac12I^2R+\frac{KR_hI^2R}{b}. \tag{7}
\]
The Peltier term must cover the chip heat, half the Joule heat, and the back conduction caused by the sink's extra heating. In the last term, conductance, sink resistance and electrical dissipation multiply one another. For a colder chip, \(v\) must also lie below \(-Q\delta\).

The case \(b\le0\) offers no escape. At \(b=0\) the numerator of (5) is positive. For \(b<0\), a negative \(v\) would need \(|b|(Q-gT_*+\tfrac12I^2R)>KR_hI^2R\). Stability gives \(|b|<K/g\), so this would require \(Q-gT_*+\tfrac12I^2R>gR_hI^2R>I^2R\), hence \(Q>gT_*\). But \(gR_h>1\) gives \(gT_*>T_*/R_h=Q+T_a/R_h>Q\), a contradiction.

Two limits show the roles of the terms. With no current, \(b=1\) and \(d=K\), so \(\Delta T=Q/K+Q\delta\): the module on open circuit is an added thermal resistance. Conduction then carries heat away from the chip and is useful. Once \(v<0\), (4) gives \(u>0\), so \(T_h>T_*>T_c\) and conduction runs back towards the chip.

For a perfect sink, \(R_h\to0\), the last term of (7) vanishes and \(K\) no longer affects the sign of \(v\). The largest value of \(gT_a-\tfrac12I^2R\), reached at \(I=ST_a/R\), is \(S^2T_a^2/(2R)\). On a perfect sink, a load above this value cannot be cooled below direct attachment at any current.

**Does a poor sink really make matters worse?**

This needs proof, because a poor sink also makes the chip hotter, which strengthens the Peltier term. Hold the current and the module fixed and differentiate with respect to \(R_h\). Let \(y=gT_*-Q-\tfrac12I^2R\), so that \(dv=-by+KR_hI^2R\), where \(dv\) means the product of \(d\) and \(v\). Using \(T_*'=Q\), \(b'=-g\) and \(d'=-g^2\),
\[
d\,v'=gy-bgQ+KI^2R+g^2v .
\]
Inserting \(v\) and using \(1-gb/d=K/d\),
\[
d\,v'=\frac{gKy}{d}+KI^2R\left(1+\frac{g^2R_h}{d}\right)-bgQ. \tag{8}
\]
Where \(v<0\), we have \(0<b\le1\) and \(y>0\), hence \(gT_*>Q\). With the figure of merit \(Z=S^2/(KR)\),
\[
KI^2R=\frac{g^2}{Z}=\frac{g\,(gT_*)}{ZT_*}>\frac{gQ}{ZT_*}.
\]
If \(ZT_*\le1\), this exceeds \(bgQ\), and \(v'>0\). Any current that cools the chip on one sink then cools it by more on a better sink. Within this range there is at most one critical sink resistance, above which no current helps.

The condition matters. Take a hypothetical module with \(Z=0.0333\) K⁻¹, \(K=1\) W/K and \(S=0.05\) V/K, carrying 100 W at 7.33 A in a 300 K ambient. Equation (5) gives \(v=-6.3\) K at \(R_h=0.02\) K/W and \(-8.0\) K at 0.10 K/W. Here \(ZT_*\) is about 10, and at this fixed current the worse sink increases the benefit.

**The author's case in numbers**

The module has 254 legs of area 1.96 mm² and length 1.0 mm, with \(\alpha=200\) µV/K, \(\rho=1.0\times10^{-5}\) Ω m, \(\kappa=1.5\) W/(m K) and \(\rho_c=5\times10^{-6}\) Ω cm². Thus
\[
S=254\times200\ \mu\mathrm{V/K}=0.0508\ \mathrm{V/K},
\]
\[
R=\frac{254\,(10^{-8}+10^{-9})}{1.96\times10^{-6}}\ \Omega=1.426\ \Omega,\qquad K=0.747\ \mathrm{W/K}.
\]
The thermal contacts are \(r_c=r_h=0.04\) K/W and \(r_i=0.02\) K/W, so \(Q\delta=2.4\) K.

On the author's sink, \(T_*=300+40\times1.04=341.6\) K, and direct attachment gives a chip at 340.8 K. At 6 A, \(g=0.305\) W/K, \(b=0.683\), \(d=0.955\) W/K and \(I^2R=51.3\) W, so
\[
v=\frac{0.683\,(40-104.1+25.7)+0.747\times1.04\times51.3}{0.955}\ \mathrm{K}\approx14.2\ \mathrm{K}.
\]
The chip is 16.6 K hotter than with direct attachment. On a sink of 0.1 K/W, the same module at the same current makes it 17.8 K colder.

Six amperes might be a bad choice, so I minimised (6) numerically over all stable currents for each sink.

| Quantity at best current | 0.1 K/W | 1.0 K/W |
|---|---:|---:|
| Current (A) | 8.09 | 3.89 |
| Peltier term (W) | 115.9 | 68.3 |
| Half Joule heat (W) | 46.7 | 10.8 |
| Back conduction (W) | 29.2 | 17.5 |
| Electrical power (W) | 109.4 | 26.2 |
| Change in chip temperature (K) | −21.4 | +6.2 |

The author's current is thus the best one for the 1.0 K/W sink. The apparent surplus of 28 W is used up: \(68.3-10.8-17.5=40.0\) W. The sink carries \(40+26.2=66.2\) W, which puts the hot junction at \(300+1.04\times66.2\approx368.8\) K. The chip settles at 347.0 K (73.9 °C), hotter than without the module. On the better sink it reaches 283.4 K (10.3 °C).

A comparison of current on with current off would hide this. On open circuit the module raises the chip by 56.0 K, so switching on 3.89 A lowers it by about 50 K. (If the leads were joined instead, a Seebeck current would flow and the initial rise would be smaller.) That is a real effect of the current, but it does not repay the resistance introduced by the module.

**Which cost decides the result?**

At 1.0 K/W I changed one cost at a time and optimised the current again. Halving \(\kappa\) with \(R\) fixed turns the increase of 6.2 K into a decrease of 10.9 K. Sending the electrical heat elsewhere fixes \(T_h=T_*\), so (1) gives \(v=(Q+\tfrac12I^2R-gT_*)/(K+g)\). The best change is then −47.3 K. Halving \(R\) with \(K\) fixed gives −13.5 K. In this model, any one of these changes alone reverses the outcome, so no single cost decides it.

Contacts decide the outcome in a narrower range. The zero of the optimised \(\Delta T\), found numerically, lies at a sink resistance of 0.66 K/W. With \(\rho_c=0\), \(r_c=0\) and \(r_h=r_i\), it moves to 0.95 K/W. Removing the electrical contact resistance and the excess thermal contact therefore does not rescue the author's sink. At 0.7 K/W they do matter: the best change is +0.8 K with all contacts, −2.3 K without electrical contact resistance, −2.0 K without the excess thermal contact, and −5.1 K without either.

**Relation to real modules**

The leg parameters are rough, round values for bismuth telluride modules. At 300 K they give \(ZT\approx0.80\) for the leg material and 0.73 for the module with its electrical contacts. A sink of 1.0 K/W is poor for 40 W. Real leg properties vary with temperature. I assumed rough slopes of 0.1 %/K for \(\alpha\) and \(\kappa\) and 0.5 %/K for \(\rho\), and solved the leg in 60 cells, including Thomson heat. Currents were scanned upwards from 1 A in steps of 0.25 A, to at most 12 A, stopping if the leg passed 500 K or the iteration failed. The best changes became −21.4 K and +10.2 K for the good and poor sinks. The second value depends on the assumed slopes: with a slope of −0.1 %/K for \(\kappa\) instead, the changes are −21.5 K and +8.8 K.

With constant properties again, I added air conduction and black-surface radiation across the gaps of a 40 mm square module (about 0.04 W/K together) and 0.031 Ω for the copper straps. This gave about −19 K and +8 K. If instead the chip power rises by 0.5 % of 40 W per kelvin above the directly attached temperature, the changes at 6 A grow from −17.8 and +16.6 K to −22.6 and +24.2 K. None of these corrections changes a sign.

Uneven heat spreading is not modelled. Extra resistance \(r\) on the chip side of the module adds \(Qr\), so the good-sink benefit survives if the module adds less than \(21.4/40\approx0.53\) K/W there. That chip also lies below the dew point of 300 K air at 50 % humidity, about 289 K by the Magnus formula, so it would need protection from condensation.

**Recommendation.** The author should replace the comparison of 68 W with 40 W by the sign of \(\Delta T\) in (6), optimised over current for the actual sink. For the stated module, load and ambient, the claim of cooling at 1.0 K/W should be withdrawn. In the constant-property model it can be kept for sinks below about 0.66 K/W, provided the current is suitably chosen. The property variation described above lowers this limit to about 0.54 K/W, the gap and strap losses to about 0.59 K/W, and both together to about 0.49 K/W. These figures depend on the assumed slopes and losses, so a sink in this range needs a calculation with the data of the actual module.
